# Pair Density for Half Exciton Formation in Diamond at 300 K

## One pair in a box

Put one electron and one hole in a volume $V$, and ignore spin and valley labels for the moment. The pair is either bound, with energy $-E_b$ relative to two separated carriers at rest, or free. A particle of mass $m$ at temperature $T$ has about $VQ$ thermally accessible momentum states, where

$$Q(m)=\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2}.$$

Two free particles therefore have statistical weight $V^2Q_eQ_h$. A bound pair moves as one particle and has weight $VQ_xe^{E_b/kT}$. Their ratio is

$$\frac{\text{free}}{\text{bound}}=V\,\frac{Q_eQ_h}{Q_x}\,e^{-E_b/kT}\equiv VK .$$

Binding lowers the energy, but it gives up the freedom of one particle to wander through the volume. The quantity $K$ is the density at which the two effects balance for a single pair.

In a large gas, an electron can bind to any free hole. Its odds of being bound rather than free are the density of free holes divided by $K$. When half the pairs are bound, the free holes make up half of the total pair density $n$. Equal odds then require $n/2=K$, so

$$n_{1/2}=2K .$$

For diamond at 300 K, $kT=25.85$ meV. An 80 meV binding gives $e^{-E_b/kT}\approx1/22$. The masses enter as $Q_eQ_h/Q_x$, which contains the reduced mass, since $m_em_h/(m_e+m_h)$ is what remains of the three masses. Take it as roughly one quarter of the free-electron mass $m_0$. For mass $m_0$, $Q$ is about $1.25\times10^{19}$ cm$^{-3}$, and the factor $(1/4)^{3/2}=1/8$ reduces it to $1.6\times10^{18}$ cm$^{-3}$. Division by 22 gives $K\approx7\times10^{16}$ cm$^{-3}$, hence

$$n_{1/2}\approx1.4\times10^{17}\ \text{cm}^{-3}.$$

Three points need a proper derivation: the anisotropic mass, the many internal states, and the passage from one pair to many.

## Controlled derivation

### Assumptions

Let $n_f$ be the density of free pairs and $n_x$ that of excitons. The crystal is undoped, so the free electron and hole densities both equal $n_f$, and

$$n=n_f+n_x .$$

The carriers and excitons are dilute, nondegenerate gases at the lattice temperature. Recombination is slow compared with the formation and break-up of excitons, so these processes reach equilibrium at a given $n$. Interactions enter at first through the exciton binding alone.

The conduction band has six equivalent ellipsoidal valleys. Three hole bands are represented by a common isotropic mass $m_h$. Every combination of electron and hole labels is assigned a 1s exciton with the same binding energy.

### Mass of the moving exciton

Along axis $i$ of a valley, let the electron mass be $m_{ei}$. Define

$$M_i=m_{ei}+m_h,\qquad \mu_i=\frac{m_{ei}m_h}{M_i}.$$

Split the two momenta into a total momentum $P_i$ and a relative momentum $p_i$:

$$p_{ei}=\frac{m_{ei}}{M_i}P_i+p_i,\qquad
p_{hi}=\frac{m_h}{M_i}P_i-p_i .$$

The kinetic energies are

$$\frac{p_{ei}^2}{2m_{ei}}=\frac{m_{ei}P_i^2}{2M_i^2}+\frac{P_ip_i}{M_i}+\frac{p_i^2}{2m_{ei}},$$

$$\frac{p_{hi}^2}{2m_h}=\frac{m_hP_i^2}{2M_i^2}-\frac{P_ip_i}{M_i}+\frac{p_i^2}{2m_h}.$$

The cross terms cancel on addition. Since $m_{ei}+m_h=M_i$ and $1/m_{ei}+1/m_h=1/\mu_i$, the sum is

$$\frac{P_i^2}{2M_i}+\frac{p_i^2}{2\mu_i}.$$

The attraction depends on the relative position, so it does not couple to $P_i$. The exciton thus moves with mass $M_i$ along each axis, while its internal motion supplies the energy $-E_b$.

### Counting states

In a periodic box of side $L$, the allowed wave numbers $\kappa$ are spaced by $2\pi/L$. If $L$ is much longer than the thermal wavelength, the sum along one axis becomes a Gaussian integral:

$$\sum_\kappa e^{-\hbar^2\kappa^2/(2mkT)}
\simeq\frac{L}{2\pi}\int_{-\infty}^{\infty}e^{-\hbar^2\kappa^2/(2mkT)}\,d\kappa
=L\left(\frac{mkT}{2\pi\hbar^2}\right)^{1/2}.$$

The product over three axes gives $VQ$, with

$$Q=(m_xm_ym_z)^{1/2}\left(\frac{kT}{2\pi\hbar^2}\right)^{3/2}.$$

Valleys of different orientation have the same product of masses and hence the same $Q$. With $g$ internal states per species, the one-particle partition functions are

$$z_e=Vg_eQ_e,\quad z_h=Vg_hQ_h,\quad z_x=Vg_xQ_xe^{E_b/kT}.$$

### From one pair to many

Let $N$ be the total number of pairs and $j$ the number of excitons. For dilute gases, the weight of a given $j$ is

$$W_j=\frac{z_e^{N-j}}{(N-j)!}\,\frac{z_h^{N-j}}{(N-j)!}\,\frac{z_x^j}{j!}.$$

For large numbers, $\ln q!\simeq q\ln q-q$, whose derivative is $\ln q$. Setting the derivative of $\ln W_j$ with respect to $j$ to zero gives

$$-\ln(z_ez_h)+\ln z_x+2\ln(N-j)-\ln j=0 .$$

The second derivative, $-2/(N-j)-1/j$, is negative, so this is the most probable division. Exponentiation gives $(N-j)^2/j=z_ez_h/z_x$. Dividing by $V$ yields the Saha equation:

$$\frac{n_f^2}{n_x}=K=\frac{g_eg_h}{g_x}\,\frac{Q_eQ_h}{Q_x}\,e^{-E_b/kT}.$$

The thermal factors combine into

$$\frac{Q_eQ_h}{Q_x}=(\mu_x\mu_y\mu_z)^{1/2}\left(\frac{kT}{2\pi\hbar^2}\right)^{3/2}.$$

At the half point $n_f=n_x$, so $n_f=K$ and $n_{1/2}=2K$, as the simple argument suggested. A sum over every possible $j$ for 4000 pairs at this density gives a mean exciton fraction of 0.5000, so the result does not rest on Stirling's approximation.

### Consistent degeneracies

An electron has six valley labels and two spin labels, so $g_e=12$. A hole has three band labels and two spin labels, so $g_h=6$. Each electron label can combine with each hole label, which gives $g_x=72$ and

$$\frac{g_eg_h}{g_x}=\frac{12\times6}{72}=1 .$$

The degeneracies cancel because binding does not remove the labels. If the free carriers kept all their states but the exciton were given four spin states, the ratio would be $72/4=18$, and $n_{1/2}$ would rise to $2.4\times10^{18}$ cm$^{-3}$. Such a count would describe a different physical case, in which just four combinations bind by 80 meV and the other excitons are absent.

## The diamond estimate

Rough masses, in units of $m_0$, are 0.3 for each transverse electron direction, 1.6 for the longitudinal direction and 0.5 for the hole. The reduced masses are

$$\mu_t=\frac{0.3\times0.5}{0.8}=0.1875,\qquad
\mu_l=\frac{1.6\times0.5}{2.1}=0.381 .$$

The densities per internal state are $Q_e=4.76\times10^{18}$, $Q_h=4.44\times10^{18}$ and $Q_x=1.455\times10^{19}$ cm$^{-3}$. Therefore

$$K=\frac{(4.76\times10^{18})(4.44\times10^{18})}{1.455\times10^{19}}\times0.0453
=6.6\times10^{16}\ \text{cm}^{-3},$$

$$n_{1/2}=2K=1.3\times10^{17}\ \text{cm}^{-3}=1.3\times10^{23}\ \text{m}^{-3}.$$

An explicit momentum sum in a 30 nm box, including all 72 label combinations and the three valley orientations, gives the same $K$ to the four digits printed. The first estimate was slightly higher because it rounded the effective reduced mass up to one quarter.

### Other densities

Substituting $n_x=n_f^2/K$ into $n=n_f+n_x$ gives $n_f^2+Kn_f-Kn=0$. The positive root is

$$n_f=\frac K2\left(\sqrt{1+\frac{4n}{K}}-1\right),$$

and the exciton fraction is $1-n_f/n$. For $n\ll K$, almost all pairs are free, so $n_x\simeq n^2/K$ and the fraction is approximately $n/K$. For $n\gg K$, $n_f\simeq\sqrt{Kn}$ and the fraction approaches $1-\sqrt{K/n}$.

At one tenth of $n_{1/2}$ the ideal fraction is 0.15; at ten times $n_{1/2}$ it is 0.80. The transition is broad because a change in density alters the entropy cost of binding only logarithmically. The high-density limit belongs to the ideal model, and screening undermines it.

### Background holes

Suppose doping supplies a fixed density $p_0$ of free holes in addition to the photoexcited ones. The Saha equation becomes

$$n_f(n_f+p_0)=Kn_x .$$

Half of the photoexcited pairs are excitons when $n_x=n_f$. Division by $n_f$ gives $n_f=K-p_0$, hence

$$n_{1/2}=2(K-p_0),\qquad p_0<K .$$

A background of $3.3\times10^{16}$ cm$^{-3}$, half of $K$, therefore halves the required pair density. For $p_0>K$, the ideal exciton fraction exceeds one half even at weak excitation. The background holes also screen, however. In the static Yukawa model below, with the bare 1s factor, the weak-excitation fraction is 0.32 at $p_0=1.1K$ and reaches one half only near $p_0\approx4.5K$. Here $p_0$ means free holes, not the concentration of dopant atoms, and a fixed $p_0$ presumes fully ionised acceptors. Boron in diamond, with an ionisation energy near 0.37 eV, is mostly neutral at 300 K. A simple acceptor model needs about $3\times10^{20}$ cm$^{-3}$ of boron to supply $p_0=K/2$, a density at which acceptors are no longer isolated. This is an upper estimate. Debye lowering by the holes alone roughly halves it, and an ionisation energy falling as the cube root of the boron density to zero near $4\times10^{20}$ cm$^{-3}$ would bring it below $10^{19}$ cm$^{-3}$. Mostly neutral acceptors also recapture holes: the ionised density falls to about $p_0^2/p$ when the total free-hole density is $p$. The half point is at $p=K$, so $n_{1/2}\simeq2(K-p_0^2/K)$, and $p_0=K/2$ lowers it by a quarter rather than by half. Even this ignores excitons bound to neutral boron. At $3\times10^{20}$ cm$^{-3}$, an isolated-acceptor count with a localisation energy of 30 to 50 meV puts more than ten times as many excitons on acceptors as in free exciton states if the bound electron keeps all twelve labels, and three to ten times as many if it keeps only two. The balance $n=n_f+n_x$, and with it these formulas, does not describe such heavily boron-doped diamond.

## Comparison with a screened gas

Free carriers weaken the attraction that holds an exciton together. Let $\varepsilon=\varepsilon_0\varepsilon_r$, with a rough $\varepsilon_r=5.7$. In a small electrostatic potential $\phi$, the Boltzmann factors change the hole density by $-n_fe\phi/kT$ and the electron density by $+n_fe\phi/kT$. The induced charge density is $-2n_fe^2\phi/kT$. Away from the source charge, Poisson's equation becomes

$$\nabla^2\phi=\frac{\phi}{\lambda^2},\qquad
\lambda^2=\frac{\varepsilon kT}{2n_fe^2}.$$

The attraction is then a Yukawa potential:

$$-\frac{e^2}{4\pi\varepsilon r}e^{-r/\lambda}
=-\frac{e^2}{4\pi\varepsilon r}
+\frac{e^2}{4\pi\varepsilon\lambda}
-\frac{e^2r}{8\pi\varepsilon\lambda^2}+\cdots .$$

The constant second term reduces the binding by $e^2/(4\pi\varepsilon\lambda)$. Physically, each free carrier lowers its energy by $e^2/(8\pi\varepsilon\lambda)$ through its screening cloud. The free-pair threshold moves down by twice this amount, while to first order the exciton level stays in place. The third term is negative, so it lowers the exciton's energy and restores part of the lost binding.

At $n_f=K$, $\lambda=7.9$ nm, compared with an exciton Bohr radius of 1.6 nm inferred from the 80 meV binding. The first-order loss is 32 meV. Solving for the 1s state in the full Yukawa potential leaves a binding of 52 meV, a loss of 28 meV. This is comparable with $kT$, so it matters in the exponential.

Put the density-dependent binding back into the Saha equation and hold the total density at the ideal $n_{1/2}$. Counting only the 1s level with its bare Boltzmann factor, the exciton fraction falls from 0.50 to 0.29. In this static model the half point moves to $2.4\times10^{18}$ cm$^{-3}$, but the binding there is just 5 meV, about one fifth of $kT$. There $\lambda=1.9$ nm is shorter than the carriers' thermal wavelength of about 6 nm, so classical Debye screening is outside its range. Wave-number-dependent screening at the same free density gives about 8 meV. It moves this half point to about $1.7\times10^{18}$ cm$^{-3}$, with a binding near half of $kT$, while at $n_f=K$ it changes the binding only from 52 to 53 meV. A sharp division into excitons and free pairs has then lost most of its meaning. This half point exists because the bare factor $e^{E_b/kT}$ tends to one as the binding vanishes, so a barely bound level still counts fully as an exciton. If the screened levels are instead weighted by the Planck-Larkin factor introduced below, which vanishes with the binding, the fraction is 0.19 at the ideal $n_{1/2}$. It peaks at about that value near $n=1.7\times10^{17}$ cm$^{-3}$ and never reaches one half. The closeness of the bare-factor half point, $2.4\times10^{18}$ cm$^{-3}$, to the miscounted value above is accidental: one comes from the ratio of 72 label combinations to the 4 retained, which is 18, the other from $e^{(80-5.4)/25.85}\approx18$.

The static model is itself uncertain. At $n_f=K$ there are 0.27 carriers on average in a sphere of radius $\lambda$, whereas a smooth screening cloud requires many. The plasma energy there, about 8 meV, is also far below the binding, so the cloud cannot follow the exciton's internal motion as static screening assumes. If only the free-pair threshold is lowered, by the full first-order amount, the fraction at the ideal $n_{1/2}$ is 0.25 instead of 0.29. Another energy scale comes from the radius of the volume available to each free carrier, 12.2 nm, at which the Coulomb energy is 21 meV. A fixed binding loss of this size would multiply $K$ by $e^{20.7/25.85}\approx2.2$ and give $n_{1/2}\approx3\times10^{17}$ cm$^{-3}$. The loss grows as the spacing shrinks; letting it follow the density gives 31 meV and $n_{1/2}\approx4\times10^{17}$ cm$^{-3}$. This shows the sensitivity; it is not a refined prediction. The ideal result is best read as the density, of order $10^{17}$ cm$^{-3}$, at which excitons become a sizeable fraction of the pairs. Screening lowers that fraction, and these models do not settle by how much, or whether one half is reached at all at 300 K.

## Other corrections and real diamond

With the other inputs fixed, changing the binding from 70 to 90 meV lowers the ideal $n_{1/2}$ from $1.9\times10^{17}$ to $0.9\times10^{17}$ cm$^{-3}$. Changing the hole mass from 0.3 to 0.7 raises it from $0.9\times10^{17}$ to $1.7\times10^{17}$ cm$^{-3}$. These variations are larger than several omitted effects:

- **Quantum degeneracy:** at the ideal half point, the occupation parameters $n_f/(gQ)$ are about 0.001 for electrons and 0.002 for holes, so Boltzmann statistics are adequate.
- **Biexcitons:** a rough additional binding of 12 meV puts about 0.008 pairs in biexcitons for each pair in excitons, if all $66\times15=990$ combinations of two distinct electron labels and two distinct hole labels bind equally; fewer bound combinations give less. Charged excitons (trions), counted the same way with a rough additional binding of 4 to 8 meV, number about 0.03 per exciton.
- **Hole-band splitting:** a rough 6 meV split-off energy lowers $K$ by 7% if it affects the free holes alone. It cancels if the exciton levels split equally. They need not: the anisotropic valley coupled to the real hole bands splits the 1s exciton on its own. With literature Luttinger parameters the levels spread over 14 to 20 meV, and if 80 meV refers to the lowest level, $K$ rises by 5 to 30%, depending on the parameter set.

Excited excitons need more care. A hydrogenic $n=2$ level has four orbital states and one quarter of the binding, so its bare weight relative to 1s is $4e^{-3E_b/4kT}=0.39$. Adding every level in this way diverges, because the number of states grows as the square of the level number while the Boltzmann factor tends to one. The Planck-Larkin prescription replaces each factor $e^y$ by $e^y-1-y$, where $y$ is the level's binding divided by $kT$. Its sum is 0.976 of the bare 1s factor. With that convention for what counts as bound, the 1s estimate changes by about 2%. This is a near-cancellation at 300 K: the 1s term drops to 0.815 and the excited levels add 0.162, while at 400 K the sum is 0.86. A different convention can change the estimate more.

The masses and permittivity are typical rough values for diamond, but the real hole bands are anisotropic and coupled. The inputs also do not form a fully consistent hydrogenic model. An isotropic 1s trial function averages $1/\mu_i$ over the axes and gives a binding of 94.5 meV; by the variational principle, the hydrogenic binding for these inputs is at least that large. The specified 80 meV has been retained; a binding of 94.5 meV would give an ideal $n_{1/2}$ of $0.75\times10^{17}$ cm$^{-3}$. Conditions in a device can also break the assumptions of uniform temperature and zero field. Warming from 300 to 320 K at fixed binding raises the ideal $n_{1/2}$ by 34%, to $1.8\times10^{17}$ cm$^{-3}$. A field of about 0.5 MV/cm drops 80 mV across one exciton radius, but field ionisation sets in roughly ten times earlier. A hydrogenic 1s exciton with this binding and radius survives about 60 ps at 0.05 MV/cm and 0.3 ps at 0.1 MV/cm. Carrier heating sets in earlier still: a rough acoustic-phonon energy balance, with mobilities of a few hundred to a few thousand cm$^2$/Vs, warms the free carriers by 20 K at fields of 0.2 to 0.8 kV/cm. This is a lower bound. With typical coupling constants and a Maxwellian carrier distribution, optical and intervalley phonons remove more than ten times as much energy and raise these fields to roughly 0.7 to 3 kV/cm. The estimate therefore applies to nearly field-free regions, safely so below a few hundred V/cm, and not to a biased depletion layer. The numerical output below lists the inputs, the ideal result, the screened values with the bare 1s factor and the smaller corrections at 300 K.

## Numbers as computed

```
Temperature: 300 K
Thermal energy kT: 25.85 meV
Exciton binding energy: 80 meV
Binding divided by kT: 3.095
Boltzmann factor exp(-E_b/kT): 0.0453
Electron transverse mass (rough): 0.3 m0
Electron longitudinal mass (rough): 1.6 m0
Hole mass (rough): 0.5 m0
Relative permittivity (rough): 5.7
Transverse reduced mass: 0.1875 m0
Longitudinal reduced mass: 0.3810 m0
Electron internal states: 12
Hole internal states: 6
Exciton internal states: 72
Electron density per state Q_e: 4.761e+18 cm^-3
Hole density per state Q_h: 4.436e+18 cm^-3
Exciton density per state Q_x: 1.455e+19 cm^-3
Reduced-mass density Q_e Q_h/Q_x: 1.452e+18 cm^-3
Saha constant K, formula: 6.577e+16 cm^-3
Saha constant K, box sum: 6.577e+16 cm^-3
Half-exciton total pair density: 1.315e+17 cm^-3
Canonical exciton fraction there: 0.5000
Ideal exciton fraction at 0.1 n_half: 0.146
Ideal exciton fraction at 10 n_half: 0.800
n_half if only 4 exciton states counted: 2.37e+18 cm^-3
n_half for hole mass 0.3 m0: 8.57e+16 cm^-3
n_half for hole mass 0.7 m0: 1.67e+17 cm^-3
n_half for binding 70 meV: 1.94e+17 cm^-3
n_half for binding 90 meV: 8.93e+16 cm^-3
n_half at 320 K: 1.76e+17 cm^-3
Isotropic-trial binding from masses: 94.5 meV
Exciton Bohr radius from binding: 1.58 nm
Debye length at n_f = K: 7.87 nm
Carriers in Debye sphere: 0.27
Pair-spacing radius at n_half: 12.2 nm
Coulomb energy at that radius: 20.7 meV
First-order binding loss at n_f = K: 32.1 meV
Screened binding at n_f = K: 52.2 meV
Screened exciton fraction at ideal n_half: 0.290
Screened half-exciton total density: 2.35e+18 cm^-3
Screened binding at that density: 5.4 meV
Bare n=2 weight relative to 1s: 0.393
Planck-Larkin sum relative to 1s factor: 0.976
Electron occupation parameter n_f/(g_e Q_e): 1.15e-03
Hole occupation parameter n_f/(g_h Q_h): 2.47e-03
Exciton occupation parameter n_x/(g_x Q_x): 6.28e-05
Biexciton binding (rough): 12 meV
Pairs in biexcitons / pairs in excitons: 7.77e-03
Split-off energy (rough): 6 meV
K factor if only free holes are split: 0.931
```
